# Pseudopotential changes and the potential lineup in Schottky barrier calculations: a program that tests the result

```python
"""
Result under test: a change of pseudopotentials shifts the mean potential of
bulk X by D_X = [int u dz - (2 pi e^2/A) int z^2 dn dz]/c, shifts the interface
lineup by D_metal - D_semi, and leaves the hole barrier unchanged apart from
a transferability error at atoms whose surroundings differ from the bulk,
which in a thin metal slab include atoms away from the interface.
u: change of local ionic potential; dn: change of core electron density per
length; A: area per atomic column; c: layer period; e^2: Gaussian units.
Model: planar Hartree electrons, two spins, flat in-plane bands.
Energies are in eV and lengths in nm. Set A is local; set B has core states
rotated by a unitary matrix and a different local/nonlocal division.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import expit, erf

e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
hbar2_m = sc.hbar**2 / (sc.m_e * sc.e) * 1e18
h = 0.02
area = 0.10
smear = 0.05
hop = hbar2_m / (2 * h**2)
points = {"metal": 10, "semi": 20}
valence = {"metal": 1, "semi": 2}
width = {"metal": 0.05, "semi": 0.085}
nk = {"metal": 400, "semi": 64}
core = {"metal": 3, "semi": 5}
angle = {"metal": 0.20, "semi": -0.15}
local_peak = {"metal": 4.0, "semi": -2.0}
species = ("metal", "semi")


def laplace_symbol(n):
    return (2 - 2 * np.cos(2 * np.pi * np.fft.rfftfreq(n))) / h**2


def poisson(net):
    """Zero-mean potential energy of electrons minus ions (per nm)."""
    symbol = laplace_symbol(len(net))
    symbol[0] = 1.0
    w = 4 * np.pi * e2 / area * np.fft.rfft(net) / symbol
    w[0] = 0.0
    return np.fft.irfft(w, len(net))


def fill(levels, electrons):
    def excess(mu):
        return 2 * expit((mu - levels) / smear).sum() - electrons
    mu = brentq(excess, levels.min() - 5, levels.max() + 5, xtol=1e-12)
    return 2 * expit((mu - levels) / smear), mu


def converge(response, w):
    """Anderson iteration for the self-consistent Hartree potential."""
    n = len(w)
    symbol = laplace_symbol(n)
    screening = 4 * np.pi * e2 / area * 1.06
    damping = 0.8 * symbol / (symbol + screening)
    inputs, residuals = [], []
    for _ in range(200):
        w_out, data = response(w)
        r = w_out - w
        if np.abs(r).max() < 1e-6:
            return w, data
        inputs, residuals = (inputs + [w])[-12:], (residuals + [r])[-12:]
        base, step = w, r
        if len(inputs) > 1:
            dr = np.array([r - x for x in residuals[:-1]]).T
            dw = np.array([w - x for x in inputs[:-1]]).T
            mix = np.linalg.lstsq(dr, r, rcond=1e-10)[0]
            base, step = w - dw @ mix, r - dr @ mix
        w = base + np.fft.irfft(damping * np.fft.rfft(step), n)
    raise AssertionError("self-consistency not reached")


def assemble(cells, pots):
    n = sum(points[s] for s in cells)
    ham = 2 * hop * np.eye(n) - hop * (np.eye(n, k=1) + np.eye(n, k=-1))
    local, ions, centres = np.zeros(n), np.zeros(n), []
    start = 0
    for s in cells:
        centre = start + points[s] // 2
        centres.append(centre)
        for image in range(-3, 4):
            d = (np.arange(n) - centre + image * n) * h
            ions += (valence[s] * np.exp(-0.5 * (d / width[s])**2)
                     / (np.sqrt(2 * np.pi) * width[s]))
        if s in pots:
            u, operator = pots[s]
            m = len(u) // 2
            part = slice(centre - m, centre + m + 1)
            local[part] += u
            ham[part, part] += operator
        start += points[s]
    return ham, local, ions, centres


def solve_bulk(s, pots):
    ham, local, ions, _ = assemble([s], pots)
    phases = 2 * np.pi * (np.arange(nk[s]) + 0.5) / nk[s]

    def bloch(w, phase):
        full = (ham + np.diag(local + w)).astype(complex)
        full = np.repeat(full[None], len(phase), axis=0)
        full[:, 0, -1] -= hop * np.exp(-1j * phase)
        full[:, -1, 0] -= hop * np.exp(1j * phase)
        return np.linalg.eigh(full)

    def response(w):
        levels, psi = bloch(w, phases)
        occ, mu = fill(levels, valence[s] * nk[s])
        rho = (psi * occ[:, None, :]) @ psi.conj().transpose(0, 2, 1)
        rho = rho.sum(axis=0).real / nk[s]
        net = np.diag(rho) / h - ions
        return poisson(net), (mu, rho, net)

    w, (mu, rho, net) = converge(response, np.zeros(points[s]))
    edge = bloch(w, np.array([np.pi]))[0][0]
    return dict(mean=local.mean(), fermi=mu, ev=edge[0], ec=edge[1],
                rho=rho, net=net, w=w, bloch=bloch)


def rotated_potential(s, ref):
    """Norm-conserving core rotation, unscreened in the reference bulk."""
    m = core[s]
    i = np.arange(-m - 1, m + 2)
    f = np.cos(np.pi * i / (2 * (m + 1)))
    g = np.cos(3 * np.pi * i / (2 * (m + 1)))
    u = local_peak[s] * f**2
    f, g = f / np.linalg.norm(f), g / np.linalg.norm(g)
    rot = (np.eye(len(i))
           + (np.cos(angle[s]) - 1) * (np.outer(f, f) + np.outer(g, g))
           + np.sin(angle[s]) * (np.outer(g, f) - np.outer(f, g)))
    c = points[s] // 2
    part = slice(c - m - 1, c + m + 2)
    rho = ref["rho"][part, part]
    dn = (np.diag(rot.T @ rho @ rot) - np.diag(rho)) / h
    dw = -2 * np.pi * e2 / area * (np.abs(i[:, None] - i) @ dn) * h**2
    block = (np.diag(2 * hop + ref["w"][part])
             - hop * (np.eye(len(i), k=1) + np.eye(len(i), k=-1)))
    operator = rot.T @ block @ rot - block - np.diag(dw + u)
    period = points[s] * h
    local_shift = u.sum() * h / period
    density_shift = (-2 * np.pi * e2 / (area * period)
                     * np.sum((i * h)**2 * dn) * h)
    moved = 0.5 * np.abs(dn).sum() * h
    return dict(pot=(u, operator), rot=rot, dw=dw, moved=moved,
                local=local_shift, density=density_shift)


def solve_interface(n_metal, n_semi, pots, bulks, extra=0.0):
    cells = ["metal"] * n_metal + ["semi"] * n_semi
    ham, local, ions, centres = assemble(cells, pots)
    ham[0, -1] -= hop
    ham[-1, 0] -= hop
    fixed = local + extra
    electrons = n_metal + 2 * n_semi
    top = electrons // 2 + 15

    def response(w):
        levels, psi = eigh(ham + np.diag(fixed + w),
                           subset_by_index=[0, top])
        occ, mu = fill(levels, electrons)
        density = (psi**2) @ occ / h
        return poisson(density - ions), (mu, psi, occ)

    guess = np.concatenate([np.tile(bulks["metal"]["net"], n_metal),
                            np.tile(bulks["semi"]["net"], n_semi)])
    w, (mu, psi, occ) = converge(response, poisson(guess))
    lineup = plateau_step(fixed + w, n_metal, n_semi)
    metal, semi = bulks["metal"], bulks["semi"]
    barrier = (metal["fermi"] - metal["mean"] + lineup
               - semi["ev"] + semi["mean"])
    first = 10 * n_metal + 20 * (n_semi // 2)
    cell_w = (w + extra)[first:first + 20]
    ev_local = semi["bloch"](cell_w, np.array([np.pi]))[0][0, 0]
    return dict(lineup=lineup, barrier=barrier, direct=mu - ev_local,
                w=w, psi=psi, occ=occ, ions=ions, centres=centres,
                cells=cells)


def plateau_step(v, n_metal, n_semi):
    """Metal minus semiconductor mean over two 0.4 nm periods."""
    a, b = 5 * n_metal, 10 * n_metal + 10 * n_semi
    return v[a - 20:a + 20].mean() - v[b - 20:b + 20].mean()


# Three-dimensional moment formula: explicit potential of two Gaussian clouds.
s1, s2 = 0.04, 0.06


def cloud_potential(r):
    return e2 * (erf(r / (np.sqrt(2) * s1)) - erf(r / (np.sqrt(2) * s2))) / r


integral_3d = quad(lambda r: 4 * np.pi * r**2 * cloud_potential(r),
                   1e-9, 0.8, epsabs=1e-12, limit=200)[0]
moment_3d = -2 * np.pi * e2 / 3 * (3 * s1**2 - 3 * s2**2)
assert abs(integral_3d / moment_3d - 1) < 1e-6

# Bulk crystals with both sets, each solved from a flat starting potential.
bulk_a = {s: solve_bulk(s, {}) for s in species}
new = {s: rotated_potential(s, bulk_a[s]) for s in species}
pots_b = {s: new[s]["pot"] for s in species}
bulk_b = {s: solve_bulk(s, pots_b) for s in species}
level = {"metal": "fermi", "semi": "ev"}
rel_a = {s: bulk_a[s][level[s]] - bulk_a[s]["mean"] for s in species}
rel_b = {s: bulk_b[s][level[s]] - bulk_b[s]["mean"] for s in species}
shift = {s: new[s]["local"] + new[s]["density"] for s in species}
for s in species:
    assert abs(rel_a[s] - rel_b[s] - shift[s]) < 1e-4
gap_a = bulk_a["semi"]["ec"] - bulk_a["semi"]["ev"]
gap_b = bulk_b["semi"]["ec"] - bulk_b["semi"]["ev"]
assert abs(gap_a - gap_b) < 1e-4

# Interfaces, with consistent and with mixed bulk terms.
nm, ns = 16, 12
face_a = solve_interface(nm, ns, {}, bulk_a)
face_b = solve_interface(nm, ns, pots_b, bulk_b)
remainder = face_b["barrier"] - face_a["barrier"]
lineup_change = face_b["lineup"] - face_a["lineup"]
predicted_change = shift["metal"] - shift["semi"]
mixed = rel_a["metal"] + face_b["lineup"] - rel_a["semi"]
assert 0 < face_a["barrier"] < gap_a
assert abs(remainder) < 0.05          # transferability error in the supercell
assert abs(lineup_change - predicted_change) < 0.05
assert abs(lineup_change) > 10 * abs(remainder)
for face in (face_a, face_b):         # finite metal slab has discrete levels
    assert abs(face["direct"] - face["barrier"]) < 0.1

# Cancel the double layers created by rotating cores of the interface state.
psi_rot = face_a["psi"].copy()
bulk_like = np.zeros(len(psi_rot))
for s, centre in zip(face_a["cells"], face_a["centres"]):
    m = core[s] + 1
    part = slice(centre - m, centre + m + 1)
    psi_rot[part] = new[s]["rot"].T @ psi_rot[part]
    bulk_like[part] += new[s]["dw"]
w_rot = poisson((psi_rot**2) @ face_a["occ"] / h - face_a["ions"])
cancel = face_a["w"] + bulk_like - w_rot
bare_step = -plateau_step(cancel, nm, ns)
face_c = solve_interface(nm, ns, pots_b, bulk_b, extra=cancel)
remainder_cancelled = face_c["barrier"] - face_a["barrier"]

# Control: the same local change in the semiconductor, not compensated.
u_semi = pots_b["semi"][0]
pots_control = {"semi": (u_semi, np.zeros((len(u_semi), len(u_semi))))}
bulk_control = {"metal": bulk_a["metal"],
                "semi": solve_bulk("semi", pots_control)}
face_control = solve_interface(nm, ns, pots_control, bulk_control)
control_change = face_control["barrier"] - face_a["barrier"]
gap_control = bulk_control["semi"]["ec"] - bulk_control["semi"]["ev"]
assert abs(control_change) > abs(remainder)

# Longer slabs.
face_long = solve_interface(24, 16, {}, bulk_a)
size_change = face_long["barrier"] - face_a["barrier"]
assert abs(size_change) < 0.1

# Effects outside the model, with rough GaAs-like inputs.
temperature, eps, mass, spin_orbit = 300.0, 12.0, 0.067, 0.34
doping_cm3 = 1e17
doping = doping_cm3 * 1e-21
kt = sc.k * temperature / sc.e
n_c = 2 * (mass * kt / (2 * np.pi * hbar2_m))**1.5
phi_n = gap_a - face_a["barrier"]
bending = phi_n - kt * np.log(n_c / doping)
assert bending > 0
depletion = np.sqrt(eps * bending / (2 * np.pi * e2 * doping))
force = 2 * bending / depletion
image = np.sqrt(e2 * force / eps)
half_slab = ns * 0.4 / 2
slab_bending = force * half_slab
tunnel = 0.5 * np.sqrt(4 * np.pi * e2 * doping * hbar2_m / (mass * eps))


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Area per column", area, "nm^2", 2)
show("Metal layer period", points["metal"] * h, "nm", 2)
show("Semiconductor layer period", points["semi"] * h, "nm", 2)
show("Grid spacing", h, "nm", 2)
show("Electronic smearing", smear, "eV", 2)
print(f"Supercell layers: {nm} metal, {ns} semiconductor")
for s in species:
    print(f"{s}: valence {valence[s]}, ion width {width[s]:.3f} nm, "
          f"core radius {(core[s] + 1) * h:.2f} nm")
    print(f"{s}: rotation {angle[s]:.2f} rad, local peak "
          f"{local_peak[s]:.1f} eV")
    show(f"{s}: core charge moved", new[s]["moved"], "electrons")
    show(f"{s}: mean shift from local part", new[s]["local"], "eV")
    show(f"{s}: mean shift from core density", new[s]["density"], "eV")
    show(f"{s}: total predicted shift D", shift[s], "eV")
    show(f"{s}: bulk level minus mean, set A", rel_a[s], "eV")
    show(f"{s}: bulk level minus mean, set B", rel_b[s], "eV")
show("Gap, set A", gap_a, "eV")
show("Gap, set B", gap_b, "eV")
show("Lineup metal minus semiconductor, set A", face_a["lineup"], "eV")
show("Lineup metal minus semiconductor, set B", face_b["lineup"], "eV")
show("Lineup change, computed", lineup_change, "eV")
show("Lineup change, D_metal - D_semi", predicted_change, "eV")
show("Hole barrier, set A", face_a["barrier"], "eV")
show("Hole barrier, set B", face_b["barrier"], "eV")
show("Barrier change B - A", 1000 * remainder, "meV", 2)
show("Direct supercell barrier, set A", face_a["direct"], "eV")
show("Direct supercell barrier, set B", face_b["direct"], "eV")
show("False barrier, bulk A with interface B", mixed, "eV")
show("Bare step of core double layers", 1000 * bare_step, "meV", 2)
show("Barrier change after cancelling them", 1000 * remainder_cancelled,
     "meV", 2)
show("Gap, uncompensated control", gap_control, "eV")
show("Barrier change, uncompensated control", control_change, "eV")
show("Barrier change, 24 + 16 layers", 1000 * size_change, "meV", 2)
show("3D moment test, integral / formula", integral_3d / moment_3d, "", 8)
print(f"Rough inputs: eps {eps:.0f}, mass {mass:.3f} m, "
      f"doping {doping_cm3:.0e} cm^-3, T {temperature:.0f} K")
show("Electron barrier, set A", phi_n, "eV")
show("Depletion width", depletion, "nm", 1)
show("Image-force lowering", 1000 * image, "meV", 1)
show("Band bending over half the slab", 1000 * slab_bending, "meV", 1)
show("Tunnelling energy E00", 1000 * tunnel, "meV", 1)
show("Thermal energy", 1000 * kt, "meV", 1)
show("Valence-edge rise from rough spin-orbit splitting",
     1000 * spin_orbit / 3, "meV", 0)
print("all assertions hold")
```

Running it gives:

```
Area per column: 0.10 nm^2
Metal layer period: 0.20 nm
Semiconductor layer period: 0.40 nm
Grid spacing: 0.02 nm
Electronic smearing: 0.05 eV
Supercell layers: 16 metal, 12 semiconductor
metal: valence 1, ion width 0.050 nm, core radius 0.08 nm
metal: rotation 0.20 rad, local peak 4.0 eV
metal: core charge moved: 0.1228 electrons
metal: mean shift from local part: 1.6000 eV
metal: mean shift from core density: -0.1486 eV
metal: total predicted shift D: 1.4514 eV
metal: bulk level minus mean, set A: 2.3413 eV
metal: bulk level minus mean, set B: 0.8899 eV
semi: valence 2, ion width 0.085 nm, core radius 0.12 nm
semi: rotation -0.15 rad, local peak -2.0 eV
semi: core charge moved: 0.1824 electrons
semi: mean shift from local part: -0.6000 eV
semi: mean shift from core density: 0.2570 eV
semi: total predicted shift D: -0.3430 eV
semi: bulk level minus mean, set A: 1.6694 eV
semi: bulk level minus mean, set B: 2.0123 eV
Gap, set A: 1.3057 eV
Gap, set B: 1.3057 eV
Lineup metal minus semiconductor, set A: -0.0123 eV
Lineup metal minus semiconductor, set B: 1.7822 eV
Lineup change, computed: 1.7945 eV
Lineup change, D_metal - D_semi: 1.7944 eV
Hole barrier, set A: 0.6596 eV
Hole barrier, set B: 0.6597 eV
Barrier change B - A: 0.14 meV
Direct supercell barrier, set A: 0.6615 eV
Direct supercell barrier, set B: 0.6616 eV
False barrier, bulk A with interface B: 2.4541 eV
Bare step of core double layers: 44.96 meV
Barrier change after cancelling them: -0.05 meV
Gap, uncompensated control: 1.8233 eV
Barrier change, uncompensated control: 0.2701 eV
Barrier change, 24 + 16 layers: -4.85 meV
3D moment test, integral / formula: 1.00000000 
Rough inputs: eps 12, mass 0.067 m, doping 1e+17 cm^-3, T 300 K
Electron barrier, set A: 0.6461 eV
Depletion width: 89.8 nm
Image-force lowering: 40.3 meV
Band bending over half the slab: 32.5 meV
Tunnelling energy E00: 6.5 meV
Thermal energy: 25.9 meV
Valence-edge rise from rough spin-orbit splitting: 113 meV
all assertions hold
```
